**Symmetry-broken oxygen and fluorine atoms in LSDA and PBE**

The program computes the lowering L = E(spherical) − E(symmetry-broken) for O and F with self-consistent, spin-polarized Kohn–Sham calculations at fixed occupations. In the cc-pVTZ basis the largest lowering found is 0.098 eV (LSDA) and 0.377 eV (PBE) for O, and 0.008 eV and 0.275 eV for F. The LSDA value for F is not converged in this basis: it stays small but roughly doubles in larger ones. With frozen orbitals, the program asserts that the Hartree cost is 2F²/25 for the axial state (p_z filled in O, empty in F) and F²/50 for the ring state (odd electron or hole in p_±1), where F² is the 2p Slater integral. It also asserts that the change of exchange energy from hand-coded LSDA and PBE formulas on a polar grid agrees with libxc for the axial state, that orbital relaxation does not raise the energy, and that the PBE lowering exceeds the LSDA one by more than 0.001 hartree. A larger basis must change the axial lowering of O by less than 0.001 hartree; the output shows changes of about 0.0002 hartree. A high-spin pair of F atoms 12 bohr apart must match two axial atoms, and the output shows it 0.0202 hartree below two spherical ones. For O₂ at 2.3 bohr, replacing spherical by lowest atoms reduces the atomization energy from 7.009 to 6.255 eV in PBE and from 7.788 to 7.592 eV in LSDA.

## Program and output

```python
"""
Result under test: the lowest symmetry-broken state computed for O and for F
lies below the spherical atom by a lowering L = E(spherical) - E(broken) that
is larger in PBE than in LSDA.
Frozen spherical orbitals give a Hartree cost (2/25) F2 for the axial state
and F2/50 for the ring state, F2 being the 2p Slater integral; the change of
exchange-correlation energy competes with this cost.
Spin-down p occupations are ordered (pz, px, py):
  spherical = equal; axial = pz filled (O) or pz empty (F);
  ring = odd electron (O) or hole (F) in p(+-1), i.e. px and py half each.
Energies are in hartree, lengths in bohr, unless a label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, dft, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
FUNCTIONALS = {"LSDA": "lda,pw_mod", "PBE": "pbe,pbe"}
SPIN = {"O": 2, "F": 1}
DOWN_P = {
    "O": {"spherical": (1/3, 1/3, 1/3), "axial": (1, 0, 0),
          "ring": (0, 0.5, 0.5)},
    "F": {"spherical": (2/3, 2/3, 2/3), "axial": (0, 1, 1),
          "ring": (1, 0.5, 0.5)},
}


def symmetry_blocks(mol):
    """Sort basis functions by their parity under x -> -x and y -> -y."""
    points = mol.atom_coords() + np.array([0.3, 0.5, 0.7])
    values = mol.eval_gto("GTOval_sph", points)
    parity = []
    for mirror in ([-1, 1, 1], [1, -1, 1]):
        reflected = mol.eval_gto("GTOval_sph", points * np.array(mirror))
        parity.append(np.sign((values * reflected).sum(axis=0)))
    parity = np.array(parity)
    blocks = [np.where((parity[0] == a) & (parity[1] == b))[0]
              for a, b in ((1, 1), (-1, 1), (1, -1), (-1, -1))]
    assert sum(len(b) for b in blocks) == mol.nao
    return blocks


def occupation_array(blocks, filling):
    """filling[spin] lists occupations in the sigma, x and y blocks."""
    result = np.zeros((2, sum(len(b) for b in blocks)))
    for spin in (0, 1):
        start = 0
        for block, numbers in zip(blocks, list(filling[spin]) + [[]]):
            result[spin, start:start + len(numbers)] = numbers
            start += len(block)
    return result


def solve(mol, xc, filling, dm0=None):
    """Self-consistent unrestricted Kohn-Sham at fixed occupations."""
    blocks = symmetry_blocks(mol)
    occupations = occupation_array(blocks, filling)
    assert np.allclose(occupations.sum(axis=1), mol.nelec)
    mf = dft.uks.UKS(mol)
    mf.xc = xc
    mf.verbose = 0
    mf.conv_tol = 1e-8
    mf.max_cycle = 80
    mf.small_rho_cutoff = 0
    mf.grids.atom_grid = {s: (50, 302) for s in ("O", "F")}
    mf.grids.prune = None

    def blocked_eig(fock, overlap, *args, **kwargs):
        size = overlap.shape[0]
        energies = np.zeros((2, size))
        orbitals = np.zeros((2, size, size))
        for spin in (0, 1):
            start = 0
            for block in blocks:
                stop = start + len(block)
                if stop > start:
                    sub = np.ix_(block, block)
                    s_val, s_vec = np.linalg.eigh(overlap[sub])
                    half = s_vec / np.sqrt(s_val)
                    e, v = np.linalg.eigh(half.T @ fock[spin][sub] @ half)
                    energies[spin, start:stop] = e
                    orbitals[spin][block, start:stop] = half @ v
                start = stop
        return energies, orbitals

    mf.eig = blocked_eig
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: occupations
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def atom_filling(symbol, state):
    wz, wx, wy = DOWN_P[symbol][state]
    return (([1, 1, 1], [1], [1]), ([1, 1, wz], [wx], [wy]))


def make_atom(symbol, basis="cc-pvtz"):
    return gto.M(atom=f"{symbol} 0 0 0", basis=basis, spin=SPIN[symbol],
                 verbose=0)


def density_matrix(mf, occupations):
    c = np.asarray(mf.mo_coeff)
    return np.array([(c[s] * occupations[s]) @ c[s].T for s in (0, 1)])


def frozen_matrix(mf, symbol, state):
    blocks = symmetry_blocks(mf.mol)
    return density_matrix(
        mf, occupation_array(blocks, atom_filling(symbol, state)))


def hartree_energy(mf, dm):
    total = dm[0] + dm[1]
    return 0.5 * np.sum(total * mf.get_j(mf.mol, total))


def libxc_energy(mf, dm, xc):
    return mf._numint.nr_uks(mf.mol, mf.grids, xc, dm)[1]


def slater_f2(mf):
    """2p Slater integral of order two from the radial function."""
    r = np.geomspace(1e-4, 30.0, 4000)
    points = np.column_stack([r, 0 * r, 0 * r])
    column = len(symmetry_blocks(mf.mol)[0])
    orbital = mf.mol.eval_gto("GTOval_sph", points) @ mf.mo_coeff[1][:, column]
    radial_density = r**2 * orbital**2 * 4 * np.pi / 3
    inner = cumulative_trapezoid(radial_density * r**2, r, initial=0)
    return 2 * trapezoid(radial_density * inner / r**3, r)


def polar_exchange(mol, dm_down):
    """Spin-down LSDA and PBE exchange on a polar Gauss-Legendre grid."""
    x, wx = np.polynomial.legendre.leggauss(120)
    u, wu = np.polynomial.legendre.leggauss(64)
    r = (1 + x) / (1 - x)
    wr = wx * 2 / (1 - x)**2 * r**2
    rr, uu = np.meshgrid(r, u, indexing="ij")
    weights = 2 * np.pi * np.outer(wr, wu).ravel()
    points = np.column_stack([(rr * np.sqrt(1 - uu**2)).ravel(),
                              np.zeros(rr.size), (rr * uu).ravel()])
    ao = dft.numint.eval_ao(mol, points, deriv=1)
    half = ao[0] @ dm_down
    n = 2 * np.sum(half * ao[0], axis=1)
    gradient = np.array([4 * np.sum(half * ao[k], axis=1) for k in (1, 2, 3)])
    keep = n > 1e-20
    n, weights = n[keep], weights[keep]
    slope = np.linalg.norm(gradient[:, keep], axis=0)
    s = slope / (2 * (3 * np.pi**2)**(1/3) * n**(4/3))
    kappa, mu = 0.804, 0.2195149727645171
    enhancement = 1 + kappa - kappa / (1 + mu * s**2 / kappa)
    local = -0.5 * 0.75 * (3 / np.pi)**(1/3) * n**(4/3) * weights
    return local.sum(), (local * enhancement).sum()


def quadrupole(mf):
    dm = density_matrix(mf, mf.mo_occ).sum(axis=0)
    rr = mf.mol.intor("int1e_rr").reshape(3, 3, *dm.shape)
    return np.sum(dm * (2 * rr[2, 2] - rr[0, 0] - rr[1, 1]))


energy, lowering, best = {}, {}, {}
print("Basis cc-pVTZ; energies in hartree unless marked eV")
for symbol in ("O", "F"):
    mol = make_atom(symbol)
    for name, xc in FUNCTIONALS.items():
        sph = solve(mol, xc, atom_filling(symbol, "spherical"))
        assert abs(quadrupole(sph)) < 1e-4
        energy[symbol, name, "spherical"] = sph.e_tot
        relaxation = {}
        for state in ("axial", "ring"):
            frozen = frozen_matrix(sph, symbol, state)
            e_frozen = sph.energy_tot(dm=frozen)
            broken = solve(mol, xc, atom_filling(symbol, state), frozen)
            energy[symbol, name, state] = broken.e_tot
            lowering[symbol, name, state] = sph.e_tot - broken.e_tot
            relaxation[state] = e_frozen - broken.e_tot
            # relaxation at fixed occupations cannot raise the energy
            assert relaxation[state] > -1e-6
        best[symbol, name] = max(lowering[symbol, name, s]
                                 for s in ("axial", "ring"))
        tag = f"{symbol} {name}"
        print(f"{tag} E spherical, axial, ring: " + ", ".join(
            f"{energy[symbol, name, s]:.5f}"
            for s in ("spherical", "axial", "ring")))
        print(f"{tag} lowering axial, ring: "
              f"{lowering[symbol, name, 'axial']:.5f}, "
              f"{lowering[symbol, name, 'ring']:.5f}")
        print(f"{tag} relaxation part axial, ring: "
              f"{relaxation['axial']:.5f}, {relaxation['ring']:.5f}")
        print(f"{tag} largest lowering: {best[symbol, name]:.5f} hartree"
              f" = {best[symbol, name] * EV:.3f} eV")

    # sph is now the spherical PBE atom: one density pair, two functionals
    dm_sph = density_matrix(sph, sph.mo_occ)
    dm_axial = frozen_matrix(sph, symbol, "axial")
    dm_ring = frozen_matrix(sph, symbol, "ring")
    f2 = slater_f2(sph)
    cost = hartree_energy(sph, dm_axial) - hartree_energy(sph, dm_sph)
    cost_ring = hartree_energy(sph, dm_ring) - hartree_energy(sph, dm_sph)
    assert abs(cost - 2 * f2 / 25) < 2e-5
    assert abs(cost_ring - f2 / 50) < 2e-5
    one_body = np.sum(sph.get_hcore() * (dm_axial - dm_sph).sum(axis=0))
    assert abs(one_body) < 1e-4
    print(f"{symbol} Slater integral F2 (PBE orbitals): {f2:.5f}")
    print(f"{symbol} Hartree cost axial, ring: {cost:.5f}, {cost_ring:.5f}")

    polar_sph = polar_exchange(mol, dm_sph[1])
    polar_axial = polar_exchange(mol, dm_axial[1])
    exchange_change = {}
    for k, (name, xc) in enumerate(FUNCTIONALS.items()):
        x_only = xc.split(",")[0] + ","
        dx = (libxc_energy(sph, dm_axial, x_only)
              - libxc_energy(sph, dm_sph, x_only))
        dxc = libxc_energy(sph, dm_axial, xc) - libxc_energy(sph, dm_sph, xc)
        # the two integration grids have different quadrature errors
        assert abs(dx - (polar_axial[k] - polar_sph[k])) < 3e-4
        exchange_change[name] = dx
        print(f"{symbol} {name} frozen axial change Ex, Ec: "
              f"{dx:.5f}, {dxc - dx:.5f}")
        print(f"{symbol} {name} frozen axial lowering, same density: "
              f"{-(cost + dxc):.5f}")
    total_change = sph.energy_tot(dm=dm_axial) - sph.energy_tot(dm=dm_sph)
    assert abs(total_change - (2 * f2 / 25 + dxc)) < 1.5e-4
    assert exchange_change["PBE"] < exchange_change["LSDA"]
    print(f"{symbol} mean spin-down PBE enhancement spherical, axial: "
          f"{polar_sph[1] / polar_sph[0]:.5f}, "
          f"{polar_axial[1] / polar_axial[0]:.5f}")
    assert best[symbol, "PBE"] > 0
    assert best[symbol, "PBE"] > best[symbol, "LSDA"] + 1e-3
    print(f"{symbol} PBE minus LSDA largest lowering: "
          f"{(best[symbol, 'PBE'] - best[symbol, 'LSDA']) * EV:.3f} eV")

# Larger basis for the axial oxygen lowering
large = make_atom("O", "cc-pvqz")
for name, xc in FUNCTIONALS.items():
    sph = solve(large, xc, atom_filling("O", "spherical"))
    broken = solve(large, xc, atom_filling("O", "axial"),
                   frozen_matrix(sph, "O", "axial"))
    value = sph.e_tot - broken.e_tot
    assert abs(value - lowering["O", name, "axial"]) < 1e-3
    print(f"O {name} axial lowering in cc-pVQZ: {value:.5f}")

# Separated high-spin pair of fluorine atoms with both holes along the axis
distance = 12.0
pair = gto.M(atom=f"F 0 0 {-distance/2}; F 0 0 {distance/2}", unit="Bohr",
             basis="cc-pvtz", spin=2, verbose=0)
pair_filling = (([1] * 6, [1] * 2, [1] * 2), ([1] * 4, [1] * 2, [1] * 2))
e_pair = solve(pair, FUNCTIONALS["PBE"], pair_filling).e_tot
miss_broken = e_pair - 2 * energy["F", "PBE", "axial"]
miss_spherical = e_pair - 2 * energy["F", "PBE", "spherical"]
assert abs(miss_broken) < 5e-4
assert abs(miss_broken) < 0.2 * abs(miss_spherical)
print(f"F pair PBE, distance: {distance:.1f} bohr")
print(f"F pair energy minus 2 axial atoms: {miss_broken:.5f}")
print(f"F pair energy minus 2 spherical atoms: {miss_spherical:.5f}")

# Atomization energy of O2 with either atomic reference
bond = 2.3
dimer = gto.M(atom=f"O 0 0 {-bond/2}; O 0 0 {bond/2}", unit="Bohr",
              basis="cc-pvtz", spin=2, verbose=0)
dimer_filling = (([1] * 5, [1] * 2, [1] * 2), ([1] * 5, [1], [1]))
print(f"O2 bond length: {bond:.1f} bohr")
for name, xc in FUNCTIONALS.items():
    e_dimer = solve(dimer, xc, dimer_filling).e_tot
    e_low = min(energy["O", name, s] for s in ("spherical", "axial", "ring"))
    d_sph = 2 * energy["O", name, "spherical"] - e_dimer
    d_low = 2 * e_low - e_dimer
    assert d_low > 0
    print(f"O2 {name} molecular energy: {e_dimer:.5f}")
    print(f"O2 {name} atomization, spherical / lowest atoms: "
          f"{d_sph * EV:.3f} / {d_low * EV:.3f} eV")

print("all tests passed")
```

Printed output:

```
Basis cc-pVTZ; energies in hartree unless marked eV
O LSDA E spherical, axial, ring: -74.51552, -74.51912, -74.51683
O LSDA lowering axial, ring: 0.00359, 0.00131
O LSDA relaxation part axial, ring: 0.00215, 0.00054
O LSDA largest lowering: 0.00359 hartree = 0.098 eV
O PBE E spherical, axial, ring: -74.99106, -75.00491, -74.99545
O PBE lowering axial, ring: 0.01385, 0.00438
O PBE relaxation part axial, ring: 0.00298, 0.00082
O PBE largest lowering: 0.01385 hartree = 0.377 eV
O Slater integral F2 (PBE orbitals): 0.31514
O Hartree cost axial, ring: 0.02521, 0.00630
O LSDA frozen axial change Ex, Ec: -0.03031, 0.00370
O LSDA frozen axial lowering, same density: 0.00141
O PBE frozen axial change Ex, Ec: -0.03918, 0.00310
O PBE frozen axial lowering, same density: 0.01087
O mean spin-down PBE enhancement spherical, axial: 1.12284, 1.12454
O PBE minus LSDA largest lowering: 0.279 eV
F LSDA E spherical, axial, ring: -99.09743, -99.09773, -99.09709
F LSDA lowering axial, ring: 0.00030, -0.00034
F LSDA relaxation part axial, ring: 0.00232, 0.00059
F LSDA largest lowering: 0.00030 hartree = 0.008 eV
F PBE E spherical, axial, ring: -99.65125, -99.66135, -99.65290
F PBE lowering axial, ring: 0.01010, 0.00165
F PBE relaxation part axial, ring: 0.00294, 0.00072
F PBE largest lowering: 0.01010 hartree = 0.275 eV
F Slater integral F2 (PBE orbitals): 0.36992
F Hartree cost axial, ring: 0.02959, 0.00740
F LSDA frozen axial change Ex, Ec: -0.03027, 0.00275
F LSDA frozen axial lowering, same density: -0.00208
F PBE frozen axial change Ex, Ec: -0.03964, 0.00289
F PBE frozen axial lowering, same density: 0.00716
F mean spin-down PBE enhancement spherical, axial: 1.10699, 1.10848
F PBE minus LSDA largest lowering: 0.267 eV
O LSDA axial lowering in cc-pVQZ: 0.00380
O PBE axial lowering in cc-pVQZ: 0.01406
F pair PBE, distance: 12.0 bohr
F pair energy minus 2 axial atoms: 0.00001
F pair energy minus 2 spherical atoms: -0.02019
O2 bond length: 2.3 bohr
O2 LSDA molecular energy: -149.31724
O2 LSDA atomization, spherical / lowest atoms: 7.788 / 7.592 eV
O2 PBE molecular energy: -150.23970
O2 PBE atomization, spherical / lowest atoms: 7.009 / 6.255 eV
all tests passed
```
